Dear colleague,

A dot that holds one electron in one spin-degenerate level has a Kondo temperature given by Haldane's formula,

$$k_BT_K=\sqrt{\frac{2U\Delta}{\pi\mathrm e}}\;\exp\!\left[\frac{\pi\varepsilon_d(\varepsilon_d+U)}{2U\Delta}\right].\tag{1}$$

Here $\varepsilon_d$ is the level energy measured from the Fermi energy, $U$ the repulsion between two electrons on the level, $\Delta$ the hybridisation width and $\mathrm e$ the base of natural logarithms. The numerical factor under the root belongs to the definition of $T_K$ given in (20). To derive (1) for you, I first compute the exchange coupling between the dot and the contacts through fourth order in the hopping. I then find how this coupling changes with the energy scale, join the two results, and evaluate the outcome for a model of your nanotube dot.

## Premises and conventions

The dot has one orbital, with annihilation operator $d_\sigma$ and occupation $n_\sigma=d^\dagger_\sigma d_\sigma$. The left and right contacts have the same band energies $\varepsilon_k$ and couple to the dot with real, energy-independent amplitudes $V_L$ and $V_R$. The hopping involves the combination $c_{k\sigma}=(V_Lc_{Lk\sigma}+V_Rc_{Rk\sigma})/V$, with $V^2=V_L^2+V_R^2$, and the orthogonal combination decouples. What remains is the Anderson Hamiltonian

$$H=\sum_{k\sigma}\varepsilon_kc^\dagger_{k\sigma}c_{k\sigma}+\varepsilon_d(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow+V\sum_{k\sigma}\left(c^\dagger_{k\sigma}d_\sigma+d^\dagger_\sigma c_{k\sigma}\right).\tag{2}$$

With $\rho$ the number of band orbitals per unit energy for one spin direction, I define

$$\Delta=\pi\rho V^2=\Delta_L+\Delta_R,\qquad a=-\varepsilon_d,\qquad b=\varepsilon_d+U,\tag{3}$$

where $\Delta_{L,R}=\pi\rho V_{L,R}^2$. At $U=0$ the golden rule gives the escape rate $2\Delta/\hbar$, so $\Delta$ is the half width of the level. The energy $a$ is the cost of moving the electron from the singly occupied dot to the Fermi level, and $b$ is the cost of bringing a second one in. Their sum is $U$.

I use four premises.

1. There is no bias and no magnetic field. The contacts are large: $\rho$ grows in proportion to their size while $V^2$ shrinks, with $\Delta$ fixed.
2. The density $\rho$ is constant between $-D$ and $D$, and $D\gg U$.
3. The dot is in the local-moment regime, $a\gg\Delta$ and $b\gg\Delta$, which implies $U\gg\Delta$.
4. Scaling holds. Far below $a$ and $b$, the exchange coupling changes with the energy scale as it does in the Kondo model, to which the Schrieffer–Wolff transformation reduces (2). Its rate of change is a power series in the couplings at that scale.

## The exchange coupling at a scale $\Lambda$

Choose an energy $\Lambda$ far below $a$ and $b$. Remove all band orbitals with $|\varepsilon_k|<\Lambda$ except one at the Fermi energy, which I call the probe and give the operator $p_\sigma$. The dot and the orbitals with $\Lambda<|\varepsilon_k|<D$ form the core, with Hamiltonian $H_c$. Without hopping, the ground state of the core is a spin doublet below a gap $\Lambda$. Perturbation theory in the hopping carries it into a dressed doublet $|{\Uparrow}\rangle$, $|{\Downarrow}\rangle$ with energy $E_0$ and spin operator $\mathbf S$, measured in units of $\hbar$.

The probe couples to the core through $V\sum_\sigma(p^\dagger_\sigma d_\sigma+d^\dagger_\sigma p_\sigma)$. Second order in this term suffices, because each further pair of probe hoppings brings a factor $V^2$ without a compensating factor $\rho$ and vanishes by premise 1. Spin-rotation symmetry then fixes the effective Hamiltonian, up to a constant, as

$$H_{\rm eff}=J(\Lambda)\,\mathbf S\cdot\mathbf s_p+K(\Lambda)\,n_p,\qquad g(\Lambda)\equiv\rho J(\Lambda).\tag{4}$$

Here $\mathbf s_p=\tfrac12\sum_{\alpha\beta}p^\dagger_\alpha\boldsymbol\sigma_{\alpha\beta}p_\beta$ is the spin of the probe, $\boldsymbol\sigma$ the vector of Pauli matrices and $n_p$ the occupation of the probe. Positive $J$ is antiferromagnetic. The dimensionless number $g(\Lambda)$ is the running coupling: it contains the effect of all band states farther than $\Lambda$ from the Fermi energy.

We can read $J$ from the spin-flip term $\tfrac12JS^+p^\dagger_\downarrow p_\uparrow$ of (4). Filling or emptying the probe costs no energy, so the intermediate states are weighted by $R=(H_c-E_0)^{-1}$. If the dot electron leaves first, the second-order term is $-V^2d^\dagger_\uparrow p_\uparrow R\,p^\dagger_\downarrow d_\downarrow$. If the probe electron enters first, it is $-V^2p^\dagger_\downarrow d_\downarrow R\,d^\dagger_\uparrow p_\uparrow$. Bringing the probe operators into the order $p^\dagger_\downarrow p_\uparrow$ reverses the sign of the first term and leaves the second unchanged, so

$$J=2(A+B)V^2,\qquad A=\langle{\Uparrow}|d^\dagger_\uparrow R\,d_\downarrow|{\Downarrow}\rangle,\qquad B=-\langle{\Uparrow}|d_\downarrow R\,d^\dagger_\uparrow|{\Downarrow}\rangle.\tag{5}$$

To lowest order the core is the bare dot. The intermediate state in $A$ is the empty dot, which gives $A=1/a$. In $B$ it is the doubly occupied dot, and $d_\downarrow d^\dagger_\uparrow|{\Downarrow}\rangle=-|{\Uparrow}\rangle$ gives $B=1/b$. This is the Schrieffer–Wolff coupling,

$$J_0=2\left(\frac1a+\frac1b\right)V^2,\qquad g_0=\rho J_0=\frac{2\Delta}{\pi}\left(\frac1a+\frac1b\right)=\frac{2U\Delta}{\pi ab}.\tag{6}$$

Premise 3 is the statement $g_0\ll1$.

A probe electron with spin parallel to that of the dot blocks the virtual escape of the dot electron and so raises the energy by $V^2/a$. By (4) this rise is $K_0+J_0/4$. The potential scattering is therefore $K_0=\tfrac12V^2(1/a-1/b)$, and $|K_0|<J_0/4$.

## The next order and the effective cutoff

I now let the core orbitals dress the dot. The sum $A+B$ is even in the hopping amplitude of each orbital separately, since the sign of that amplitude can be absorbed into the orbital's operator. At second order there are thus no cross terms between orbitals, and we may treat one orbital at a time and add the results. I write $c_\sigma$ for its operator and $v$ for its hopping amplitude, setting $v=V$ in the final sum.

**An empty orbital at energy $x>0$.** With $|0\rangle$ the state in which dot and orbital are both empty, the doublet is the lower solution of a one-electron problem with two levels, $-a$ and $x$:

$$|\sigma\rangle=\left(\cos\theta\,d^\dagger_\sigma-\sin\theta\,c^\dagger_\sigma\right)|0\rangle,\qquad\theta=\frac{v}{a+x}+O(v^3),\qquad E_0=-a-\frac{v^2}{a+x}+O(v^4).\tag{7}$$

Removing the dot electron leaves $|0\rangle$, whose energy is zero, with amplitude $\cos\theta$. Through order $v^2$, therefore,

$$A=\frac{\cos^2\theta}{-E_0}=\frac1a-v^2\left[\frac{1}{a(a+x)^2}+\frac{1}{a^2(a+x)}\right].\tag{8}$$

Adding an electron leads to the doubly occupied dot, $|2\rangle=d^\dagger_\uparrow d^\dagger_\downarrow|0\rangle$, and to the singlet and triplet

$$|s\rangle=\frac{d^\dagger_\uparrow c^\dagger_\downarrow-d^\dagger_\downarrow c^\dagger_\uparrow}{\sqrt2}|0\rangle,\qquad|t\rangle=\frac{d^\dagger_\uparrow c^\dagger_\downarrow+d^\dagger_\downarrow c^\dagger_\uparrow}{\sqrt2}|0\rangle.$$

The two vectors that enter $B$ are

$$d^\dagger_\uparrow|{\Downarrow}\rangle=\cos\theta\,|2\rangle-\frac{\sin\theta}{\sqrt2}\big(|s\rangle+|t\rangle\big),\qquad-d^\dagger_\downarrow|{\Uparrow}\rangle=\cos\theta\,|2\rangle-\frac{\sin\theta}{\sqrt2}\big(|s\rangle-|t\rangle\big).$$

Since $R$ conserves total spin, it does not connect the triplet to the two singlets $|2\rangle$ and $|s\rangle$. Hence

$$B=\cos^2\theta\,R_{22}-\sqrt2\sin\theta\cos\theta\,R_{2s}+\tfrac12\sin^2\theta\,(R_{ss}-R_{tt}).\tag{9}$$

The diagonal elements of $H_c-E_0$ are $b+v^2/(a+x)$ for $|2\rangle$ and $x+O(v^2)$ for both $|s\rangle$ and $|t\rangle$. The element between $|2\rangle$ and $|s\rangle$ is $\sqrt2\,v$. The state with both electrons in the band orbital is two hoppings away from $|2\rangle$ and first affects (9) at order $v^4$. Inverting the matrix gives

$$R_{22}=\frac1b-\frac{v^2}{b^2(a+x)}+\frac{2v^2}{b^2x}+O(v^4),\qquad R_{2s}=-\frac{\sqrt2\,v}{bx}+O(v^3).$$

The difference $R_{ss}-R_{tt}$ is of order $v^2$, so the last term of (9) is of order $v^4$. Through order $v^2$ we are left with

$$B=\frac1b+v^2\left[-\frac{1}{b(a+x)^2}-\frac{1}{b^2(a+x)}+\frac{2}{b^2x}+\frac{2}{bx(a+x)}\right].\tag{10}$$

Adding (8) and (10), the empty orbital changes $A+B$ by $v^2f(a,b,x)$, where

$$f(a,b,x)=-\left(\frac1a+\frac1b\right)\frac{1}{(a+x)^2}-\left(\frac1{a^2}+\frac1{b^2}\right)\frac{1}{a+x}+\frac{2}{b^2x}+\frac{2}{bx(a+x)}.\tag{11}$$

**A filled orbital at energy $-x$.** Apply the particle–hole transformation $d_\sigma\to d^\dagger_\sigma$, $c_\sigma\to-c^\dagger_\sigma$, $p_\sigma\to-p^\dagger_\sigma$. It preserves the hopping terms, turns the filled orbital into an empty one at $+x$, and replaces $\varepsilon_d$ by $-(\varepsilon_d+U)$, which exchanges $a$ and $b$. It rotates both spins in the same way and so preserves $\mathbf S\cdot\mathbf s_p$. The filled orbital therefore changes $A+B$ by $v^2f(b,a,x)$.

**The sum over the band.** Replacing the sum over orbitals by $\rho\int dx$ and using $\rho V^2=\Delta/\pi$, we obtain

$$g(\Lambda)=g_0+2\left(\frac\Delta\pi\right)^2\int_\Lambda^D\big[f(a,b,x)+f(b,a,x)\big]\,dx+O(g_0^3).\tag{12}$$

The last term of (11) splits into partial fractions by $1/[x(a+x)]=[1/x-1/(a+x)]/a$. For $\Lambda\ll a,b\ll D$ the four terms integrate, in the order written, to

$$\int_\Lambda^Df(a,b,x)\,dx=-\left(\frac1a+\frac1b\right)\frac1a-\left(\frac1{a^2}+\frac1{b^2}\right)\ln\frac Da+\frac2{b^2}\ln\frac D\Lambda+\frac{2}{ab}\ln\frac a\Lambda.$$

Now add the same expression with $a$ and $b$ exchanged. The first terms add to $-(1/a+1/b)^2$. The second and third terms together give $(1/a^2+1/b^2)\ln(ab/\Lambda^2)$, from which $D$ has cancelled. The fourth terms give $(2/ab)\ln(ab/\Lambda^2)$ and complete the square:

$$\int_\Lambda^D\big[f(a,b,x)+f(b,a,x)\big]\,dx=\left(\frac1a+\frac1b\right)^2\left(\ln\frac{ab}{\Lambda^2}-1\right).\tag{13}$$

Inserting (13) into (12) and using (6), I find

$$g(\Lambda)=g_0+g_0^2\ln\frac{\Lambda_0}{\Lambda}+O(g_0^3),\qquad\Lambda_0=\sqrt{\frac{ab}{\mathrm e}}.\tag{14}$$

The logarithm is thus cut off by the geometric mean of the two charge excitation energies, and the bandwidth has dropped out. At $\varepsilon_d=-U/2$ the cutoff is $\Lambda_0=U/(2\sqrt{\mathrm e})$, of order $U$, and it decreases as you move the level to either side.

## Two-loop scaling

By premise 4, the dependence of $g$ on $\Lambda$ can be taken from the Kondo model. I give that model a flat band from $-W$ to $W$ and the interaction

$$H_K=\frac{J_W}{2}\sum_{kk'\alpha\beta}c^\dagger_{k\alpha}X_{\alpha\beta}\,c_{k'\beta},\qquad X=\mathbf S\cdot\boldsymbol\sigma,\tag{15}$$

and write $g_W=\rho J_W$ and $L=\ln(W/\Lambda)$. The running coupling is defined by the same probe as before: $\rho$ times the spin-dependent scattering amplitude of the probe electron equals $gX/2$.

By Wick's theorem, each term of degenerate perturbation theory is a time-ordered sequence of vertices joined by electron lines. Each intermediate state contributes minus the reciprocal of its excitation energy. On the open line that carries the probe electron in and out, each segment running backward in time is a hole and contributes a factor $-1$. The impurity spin operators are multiplied in time order, and the Pauli matrices in their order along the line. The energies $x$ and $y$ of internal particles and holes run from $\Lambda$ to $W$, and repeated spin indices are summed.

**Second order.** The single internal segment is a particle or a hole. The Pauli algebra gives $S^jS^i\sigma^j\sigma^i=\tfrac34-X$ for the particle and $S^jS^i\sigma^i\sigma^j=\tfrac34+X$ for the hole. Their combined contribution is

$$-\left(\frac{g_W}{2}\right)^2\left[\left(\tfrac34-X\right)-\left(\tfrac34+X\right)\right]\int_\Lambda^W\frac{dx}{x}=g_W^2L\,\frac X2.$$

So $g$ gains $g_W^2L$, with the same coefficient of the logarithm as in (14).

**Third order, all vertices on the open line.** Number the vertices 1, 2, 3 in time order, so that the impurity factor is $S^lS^jS^i$. The line can visit them in six orders. For the spin sums I use

$$\sigma^l\sigma^j\sigma^i=\delta_{lj}\sigma^i-\delta_{li}\sigma^j+\delta_{ji}\sigma^l+\mathrm i\,\epsilon_{lji},$$

which also holds for the components of $2\mathbf S$. The antisymmetric term contributes to the spin-independent amplitude and not to $g$. Among the other terms, two with the same Kronecker symbol contract to $3X/4$, and two with different symbols contract to $X/4$, apart from their signs. If vertex 2 is in the middle of the line, the sum is $(9-2)X/4$. Otherwise it is $(-3+2)X/4$. The six orders are then as follows, where in the last row $x$ belongs to the segment that spans both intermediate states.

| Order along the line | Hole segments | Energy factor | Coefficient of $X$ |
|---|---|---|---|
| $(1,2,3)$ | none | $1/(xy)$ | $7/4$ |
| $(3,2,1)$ | two | $1/(xy)$ | $7/4$ |
| each of the other four | one | $1/[x(x+y)]$ | $-1/4$ |

The factor $1/(xy)$ integrates to $L^2$. The factor $1/[x(x+y)]$ and its image under $x\leftrightarrow y$ add up to $1/(xy)$, so it integrates to $L^2/2$. With the sign of the holes included, these terms sum to

$$\left(\frac{g_W}{2}\right)^3\left[2\cdot\frac74\,L^2+4\cdot\frac14\cdot\frac{L^2}{2}\right]X=g_W^3L^2\,\frac X2.\tag{16}$$

They contain no term linear in $L$.

**Third order, with a closed loop.** A loop with one vertex vanishes because $\operatorname{Tr}\sigma^i=0$. A loop with two vertices describes a particle–hole pair that dresses the doublet with amplitude $-J_WX_{\alpha\beta}/[2(x+y)]$. Summing over the spins of the pair with $\operatorname{Tr}\sigma^i\sigma^j=2\delta_{ij}$ produces the weight $w=J_W^2/[2(x+y)^2]$.

The squared norm of the dressed state is $1+wS^iS^i=1+3w/4$. The probe vertex, which contains $S^j$, has in that state the matrix element $S^j+wS^iS^jS^i=(1-w/4)S^j$. Dividing by the squared norm reduces the vertex by the factor $1-w$, to first order in $w$. All pairs together change $g$ by

$$-\frac{g_W^3}{2}\int_\Lambda^W\!\!\int_\Lambda^W\frac{dx\,dy}{(x+y)^2}=-\frac{g_W^3}{2}\ln\frac{(W+\Lambda)^2}{4W\Lambda}.\tag{17}$$

For $\Lambda\ll W$ the logarithm becomes $L-2\ln2$.

**Potential scattering.** The term $K$ does not change $g$ through this order. At second order its particle and hole contributions cancel. At third order the six open lines have the signed weights $L^2$, $L^2$ and four times $-L^2/2$. With two $K$ vertices all six share one spin factor, and the weights sum to zero. With one $K$ vertex, each ordering of the two exchange vertices occurs in one line of weight $L^2$ and two of weight $-L^2/2$, which again sum to zero. A loop that contains one exchange vertex has zero trace, and a loop of $K$ vertices commutes with $\mathbf S$ and cancels against the norm. Since $|K_0|<J_0/4$, I count higher terms containing $K$ as $O(g^4)$.

**The flow equation.** Collecting the second-order term, (16) and (17), we have

$$g=g_W+g_W^2L+g_W^3\left(L^2-\tfrac12L+\ln2\right)+O(g_W^4).\tag{18}$$

Its derivative is $dg/dL=g_W^2+g_W^3(2L-\tfrac12)$ through third order. Because $g^2=g_W^2+2g_W^3L$ to the same order, the explicit $L$ disappears when the derivative is expressed through $g$, as premise 4 requires. With $dL=-d\ln\Lambda$, the result is the two-loop scaling equation

$$\frac{dg}{d\ln\Lambda}=-g^2+\frac12g^3+O(g^4).\tag{19}$$

A small antiferromagnetic coupling therefore grows as the scale is lowered.

## The Kondo temperature

Separating the variables in (19) and expanding in $g$ gives

$$d\ln\Lambda=-\left[\frac1{g^2}+\frac1{2g}+O(1)\right]dg.$$

On integration, $\ln\Lambda-1/g+\tfrac12\ln g+O(g)$ is constant along the flow. I define the Kondo temperature as the exponential of this constant:

$$k_BT_K=\Lambda\sqrt g\;\mathrm e^{-1/g}\,\big[1+O(g)\big].\tag{20}$$

The coupling thus reaches any given small value at a fixed multiple of $k_BT_K$. The absence of a further numerical factor in (20) is my convention. The factor $\sqrt g$ comes from the cubic term of (19), while the higher terms contribute a factor that tends to one at weak coupling.

Since (20) does not depend on $\Lambda$, we may evaluate it where (14) holds. Fix $\Lambda$ far below $a$ and $b$, and let $g_0$ become small. Then (14) gives

$$\frac1g=\frac1{g_0}-\ln\frac{\Lambda_0}{\Lambda}+O(g_0),\qquad\sqrt g=\sqrt{g_0}\,\big[1+O(g_0)\big].$$

The second-order term of (14) changes $1/g$ by an amount that stays finite as $g_0\to0$, so it enters the prefactor of $T_K$. The third-order term changes $1/g$ by an amount that vanishes in this limit. On substitution into (20) the arbitrary scale $\Lambda$ cancels, leaving

$$k_BT_K=\Lambda_0\sqrt{g_0}\;\mathrm e^{-1/g_0}.\tag{21}$$

From (6) and (14), the two ingredients are

$$\Lambda_0^2\,g_0=\frac{ab}{\mathrm e}\cdot\frac{2U\Delta}{\pi ab}=\frac{2U\Delta}{\pi\mathrm e},\qquad-\frac1{g_0}=-\frac{\pi ab}{2U\Delta}=\frac{\pi\varepsilon_d(\varepsilon_d+U)}{2U\Delta}.$$

Inserting them into (21) yields (1). The level position has cancelled from the prefactor, because the factor $\sqrt{ab}$ in the cutoff compensates the factor $1/\sqrt{ab}$ in $\sqrt{g_0}$. The formula holds under premises 1 to 4, as the limiting form for small $\Delta/a$, $\Delta/b$ and $U/D$.

## Dependence on your gate voltage

Completing the square, $\varepsilon_d(\varepsilon_d+U)=(\varepsilon_d+U/2)^2-U^2/4$, turns (1) into

$$\ln\frac{T_K}{T_{\min}}=\frac{\pi(\varepsilon_d+U/2)^2}{2U\Delta},\qquad k_BT_{\min}=\sqrt{\frac{2U\Delta}{\pi\mathrm e}}\;\exp\!\left(-\frac{\pi U}{8\Delta}\right).\tag{22}$$

So $\ln T_K$ is a parabola in $\varepsilon_d$. Its minimum lies at the particle–hole symmetric point $\varepsilon_d=-U/2$, where the exponent is $-\pi U/(8\Delta)$. Its second derivative is $\pi/(U\Delta)$, and neither this curvature nor the position of the minimum changes if you multiply $T_K$ by a constant to suit another convention. At fixed $U$, the minimum responds to the contact coupling according to

$$\frac{\partial\ln T_{\min}}{\partial\ln\Delta}=\frac12+\frac{\pi U}{8\Delta}.\tag{23}$$

Suppose that the gate shifts the level linearly and leaves $U$ and $\Delta$ unchanged. I write $\varepsilon_d=-U/2-\eta q\,\delta V_g$, with $q$ the elementary charge, $\eta$ the lever arm and $\delta V_g$ the gate voltage measured from the symmetric point. By (22), $T_K$ is twice $T_{\min}$ at $\delta V_g=\pm V_2$, where

$$V_2=\frac1{\eta q}\sqrt{\frac{2U\Delta\ln2}{\pi}}.\tag{24}$$

Given the lever arm, this voltage tells you the product $U\Delta$.

## A nanotube dot with Pd contacts

I model your gated carbon nanotube between two Pd contacts as one spin-degenerate orbital, leaving out any further orbital of the tube. All its parameters are assumed: $U$ = 20 meV, $\Delta_L$ = 0.5 meV, $\Delta_R$ = 0.5 meV, a band half width $D$ = 1 eV and a lever arm $\eta$ = 0.1. The results below are therefore those of the model. The total width is $\Delta$ = 1.0 meV, and the ratios that enter the premises are $D/U$ = 50 and $U/\Delta$ = 20.

At the symmetric point, (6) gives $g_0$ = 0.127 and (14) gives $\Lambda_0$ = 6.07 meV. The prefactor in (1) is 2.16 meV, which corresponds to 25.1 K, and the exponent is −7.85. Together they give $T_{\min}$ = 9.75 mK. Moving the gate produces the following values, and reversing the sign of $\delta V_g$ exchanges $a$ and $b$ and gives the same $g_0$ and $T_K$.

| $\delta V_g$ (mV) | $\varepsilon_d$ (meV) | $g_0$ | Exponent $-1/g_0$ | $T_K$ (mK) |
|---|---|---|---|---|
| 0 | -10.0 | 0.127 | −7.85 | 9.75 |
| 15 | -11.5 | 0.130 | −7.68 | 11.6 |
| 30 | -13.0 | 0.140 | −7.15 | 19.8 |
| 45 | -14.5 | 0.160 | −6.26 | 47.8 |

In the last row the smaller charge excitation energy is $b$ = 5.5 $\Delta$, and $T_K$ has risen to 4.91 times its minimum. By (23), a small relative change of $\Delta$ causes a relative change of $T_{\min}$ that is 8.35 times as large. By (24), you double the Kondo temperature of this model dot, from 9.75 mK to 19.5 mK, by moving the gate 29.7 mV to either side of the symmetric point.